# The local mode of a light atom in a harmonic chain: test program

```python
"""
Result under test: in a chain of masses M joined by springs K, one mass M_def
binds a local mode if and only if it is light, eps = (M - M_def)/M > 0, with
    omega_local = omega_max / sqrt(1 - eps^2),   omega_max = 2 sqrt(K/M),
    u_n = u_0 (-q)^|n|,   q = (1 - eps)/(1 + eps),
    decay length xi = a / ln((1 + eps)/(1 - eps)),   a = lattice constant.
The formulas are compared with diagonalization of a long finite chain whose
end atoms are tied to fixed walls.
"""
import numpy as np
from scipy.constants import atomic_mass

N_SITES = 401
CENTRE = N_SITES // 2


def diagonalize_chain(mass, defect_mass, spring):
    """Squared frequencies and mass-weighted modes, plus the site masses."""
    masses = np.full(N_SITES, float(mass))
    masses[CENTRE] = defect_mass
    force = spring * (2 * np.eye(N_SITES)
                      - np.eye(N_SITES, k=1) - np.eye(N_SITES, k=-1))
    dynamical = force / np.sqrt(np.outer(masses, masses))
    squares, modes = np.linalg.eigh(dynamical)
    return squares, modes, masses


def count_above_band(squares, mass, spring):
    return int(np.sum(squares > 4 * spring / mass * (1 + 1e-9)))


def top_mode(squares, modes, masses):
    """Frequency, displacements relative to the defect, defect energy share."""
    displacement = modes[:, -1] / np.sqrt(masses)
    relative = displacement[CENTRE:] / displacement[CENTRE]
    left = displacement[CENTRE::-1] / displacement[CENTRE]
    assert np.allclose(relative[:8], left[:8], atol=1e-8)  # even mode
    return np.sqrt(squares[-1]), relative, modes[CENTRE, -1] ** 2


def frequency_ratio(eps):
    return 1 / np.sqrt(1 - eps ** 2)


def decay_factor(eps):
    return (1 - eps) / (1 + eps)


def decay_length(eps):
    """In units of the lattice constant."""
    return 1 / np.log((1 + eps) / (1 - eps))


# Light defects in units M = K = 1, where omega_max = 2
table = []
for eps in (0.1, 0.25, 0.5, 0.8):
    squares, modes, masses = diagonalize_chain(1, 1 - eps, 1)
    assert count_above_band(squares, 1, 1) == 1
    omega, relative, share = top_mode(squares, modes, masses)
    assert abs(omega / 2 - frequency_ratio(eps)) < 1e-10
    ratios = relative[1:7] / relative[:6]
    assert np.allclose(ratios, -decay_factor(eps), rtol=1e-6, atol=0)
    slope = np.polyfit(np.arange(7), np.log(np.abs(relative[:7])), 1)[0]
    assert abs(-1 / slope / decay_length(eps) - 1) < 1e-6
    assert abs(share - 2 * eps / (1 + eps)) < 1e-9
    # every other mode is spread over the chain
    assert np.max(modes[:, :-1] ** 2) < 0.05
    table.append((eps, omega / 2, frequency_ratio(eps),
                  -1 / slope, decay_length(eps)))

# Equal and heavy masses bind nothing
for eps in (0.0, -0.25, -0.5, -2.0):
    squares, modes, masses = diagonalize_chain(1, 1 - eps, 1)
    assert count_above_band(squares, 1, 1) == 0
    if eps >= -0.5:
        assert np.max(modes ** 2) < 0.05

# Weak-binding limit; corrections are of relative order eps^2
eps_weak = 0.02
omega, relative, _ = top_mode(*diagonalize_chain(1, 1 - eps_weak, 1))
weak_shift = omega / 2 - 1
weak_length = -1 / np.log(abs(relative[1]))
assert abs(weak_shift / (eps_weak ** 2 / 2) - 1) < 1e-3
assert abs(weak_length * 2 * eps_weak - 1) < 1e-3

# Very light defect: omega^2 tends to 2K/M_def, correction of order M_def/M
eps_strong = 0.98
omega, _, _ = top_mode(*diagonalize_chain(1, 1 - eps_strong, 1))
rattling_ratio = omega ** 2 / (2 / (1 - eps_strong))
assert abs(rattling_ratio - 1) < 0.02

# Worked example with round model parameters
host_u, light_u, heavy_u = 40.0, 30.0, 50.0
spring = 20.0          # N/m
lattice_nm = 0.30
host = host_u * atomic_mass
eps = (host_u - light_u) / host_u
omega_max = 2 * np.sqrt(spring / host)
omega_local = omega_max * frequency_ratio(eps)
q = decay_factor(eps)
xi = decay_length(eps)
squares, modes, masses = diagonalize_chain(host, light_u * atomic_mass, spring)
omega_num, relative, share = top_mode(squares, modes, masses)
assert count_above_band(squares, host, spring) == 1
assert abs(omega_num / omega_local - 1) < 1e-10
assert np.allclose(relative[:6], (-q) ** np.arange(6), atol=1e-8)
heavy_squares, _, _ = diagonalize_chain(host, heavy_u * atomic_mass, spring)
heavy_count = count_above_band(heavy_squares, host, spring)
assert heavy_count == 0

print(f"Sites in the diagonalized chain: {N_SITES}")
print(f"Host mass M: {host_u:.0f} u")
print(f"Light defect mass M': {light_u:.0f} u")
print(f"Spring constant K: {spring:.0f} N/m")
print(f"Lattice constant a: {lattice_nm:.2f} nm")
print(f"Mass defect eps: {eps:.2f}")
print(f"Band top omega_max: {omega_max / 1e13:.4f} x 10^13 rad/s")
print(f"omega_local/omega_max, formula: {frequency_ratio(eps):.5f}")
print(f"omega_local, formula: {omega_local / 1e13:.4f} x 10^13 rad/s")
print(f"omega_local, diagonalization: {omega_num / 1e13:.4f} x 10^13 rad/s")
print(f"omega_local/(2 pi): {omega_local / (2 * np.pi) / 1e12:.3f} THz")
print(f"Decay factor per site q: {q:.4f}")
print(f"Amplitude decay length xi/a: {xi:.4f}")
print(f"Amplitude decay length xi: {xi * lattice_nm:.4f} nm")
print(f"Energy decay length xi/2: {xi * lattice_nm / 2:.4f} nm")
for n in range(6):
    print(f"u_{n}/u_0, diagonalization: {relative[n]:+.5f}"
          f"  formula: {(-q) ** n:+.5f}")
print(f"Defect share of kinetic energy, diagonalization: {share:.4f}")
print(f"Defect share of kinetic energy, formula: {2 * eps / (1 + eps):.4f}")
print(f"Modes above the band, M' = {light_u:.0f} u: "
      f"{count_above_band(squares, host, spring)}")
print(f"Modes above the band, M' = {heavy_u:.0f} u: {heavy_count}")
print("eps | omega_local/omega_max (diag., formula) | xi/a (diag., formula)")
for row in table:
    print("{:.2f} | {:.5f}, {:.5f} | {:.4f}, {:.4f}".format(*row))
print(f"Weak defect eps = {eps_weak:.2f}: "
      f"omega_local/omega_max - 1 = {weak_shift:.4e}, "
      f"eps^2/2 = {eps_weak ** 2 / 2:.4e}")
print(f"Weak defect eps = {eps_weak:.2f}: xi/a = {weak_length:.3f}, "
      f"1/(2 eps) = {1 / (2 * eps_weak):.3f}")
print(f"Very light defect eps = {eps_strong:.2f}: "
      f"omega_local^2/(2K/M') = {rattling_ratio:.4f}")
print("verified")
```

Running it gives:

```
Sites in the diagonalized chain: 401
Host mass M: 40 u
Light defect mass M': 30 u
Spring constant K: 20 N/m
Lattice constant a: 0.30 nm
Mass defect eps: 0.25
Band top omega_max: 3.4705 x 10^13 rad/s
omega_local/omega_max, formula: 1.03280
omega_local, formula: 3.5843 x 10^13 rad/s
omega_local, diagonalization: 3.5843 x 10^13 rad/s
omega_local/(2 pi): 5.705 THz
Decay factor per site q: 0.6000
Amplitude decay length xi/a: 1.9576
Amplitude decay length xi: 0.5873 nm
Energy decay length xi/2: 0.2936 nm
u_0/u_0, diagonalization: +1.00000  formula: +1.00000
u_1/u_0, diagonalization: -0.60000  formula: -0.60000
u_2/u_0, diagonalization: +0.36000  formula: +0.36000
u_3/u_0, diagonalization: -0.21600  formula: -0.21600
u_4/u_0, diagonalization: +0.12960  formula: +0.12960
u_5/u_0, diagonalization: -0.07776  formula: -0.07776
Defect share of kinetic energy, diagonalization: 0.4000
Defect share of kinetic energy, formula: 0.4000
Modes above the band, M' = 30 u: 1
Modes above the band, M' = 50 u: 0
eps | omega_local/omega_max (diag., formula) | xi/a (diag., formula)
0.10 | 1.00504, 1.00504 | 4.9833, 4.9833
0.25 | 1.03280, 1.03280 | 1.9576, 1.9576
0.50 | 1.15470, 1.15470 | 0.9102, 0.9102
0.80 | 1.66667, 1.66667 | 0.4551, 0.4551
Weak defect eps = 0.02: omega_local/omega_max - 1 = 2.0006e-04, eps^2/2 = 2.0000e-04
Weak defect eps = 0.02: xi/a = 24.997, 1/(2 eps) = 25.000
Very light defect eps = 0.98: omega_local^2/(2K/M') = 1.0101
verified
```
